# Why slow bamboo segments leave the final electromigration stress unchanged

**Why do slow bamboo segments delay the build-up of stress in a blocked interconnect line, yet leave no trace in its final stress profile?**

In a polygranular cluster, atoms can travel along a connected network of grain boundaries. In a bamboo segment each grain spans the line, so that network is interrupted and atoms move more slowly. Current pushes atoms towards the anode in both regions. Where they cannot leave, they accumulate and produce compression; where they are removed, tension develops. The resulting stress gradient pushes atoms back.

Diffusivity sets how quickly atoms respond to the net force, the electron push minus the stress push. It does not set the stress gradient at which that net force vanishes. A bamboo segment therefore takes longer to reach force balance, but it reaches the same balance as a cluster.

## From forces to a stress equation

Let $x=0$ be the cathode end and $x=L$ the anode end. Electrons flow towards positive $x$ and push atoms the same way. Tensile stress $\sigma$ is positive. The line is thin enough for one stress value per cross-section, both ends are closed to atoms, and no void forms.

The electron force on an atom is $eZ\rho j$, where $Z$ is the magnitude of the effective charge number, $\rho$ the resistivity and $j$ the magnitude of the current density. Adding an atom of volume $\Omega$ to a region under tension lowers the energy by $\Omega\sigma$, so the stress part of the chemical potential is $-\Omega\sigma$ and its force is $+\Omega\,\partial\sigma/\partial x$. With atomic concentration $1/\Omega$ and mobility $D/kT$, the flux is

$$
J=\frac{D}{\Omega kT}\left(eZ\rho j+\Omega\frac{\partial\sigma}{\partial x}\right)
=\frac{D}{kT}\left(G+\frac{\partial\sigma}{\partial x}\right),
\qquad G=\frac{eZ\rho j}{\Omega}.
$$

Removing atoms from a confined line raises the tension. For small changes of the concentration $C$, this is $dC/C=-d\sigma/B$, where $B$ is the effective modulus of the line and its surroundings. Atom conservation, $\partial C/\partial t=-\partial J/\partial x$, then gives $\partial\sigma/\partial t=B\Omega\,\partial J/\partial x$, or

$$
\frac{\partial\sigma}{\partial t}=\frac{\partial}{\partial x}
\left[\kappa(x)\left(\frac{\partial\sigma}{\partial x}+G\right)\right],
\qquad \kappa=\frac{DB\Omega}{kT}.
$$

Here $G$, $B$ and $T$ are uniform. The diffusivity may vary with position but is positive everywhere. Take zero initial stress; a uniform initial stress $\sigma_0$ merely adds $\sigma_0$ at all positions and times.

## Why diffusivity drops out at the end

In a steady state the flux is the same at every $x$. It is zero at the closed ends, so it is zero throughout:

$$
\kappa(x)\left(\frac{d\sigma_f}{dx}+G\right)=0 .
$$

Since $\kappa>0$, the bracket must vanish, and the slope is $-G$ in clusters and bamboo segments alike. Closed ends also conserve the number of atoms. With uniform $B$ this means $\int_0^L\sigma\,dx=0$, which fixes the remaining constant:

$$
\sigma_f(x)=G\left(\frac L2-x\right).
$$

The line does reach this state. The deviation $u=\sigma-\sigma_f$ obeys $\partial u/\partial t=\partial(\kappa\,\partial u/\partial x)/\partial x$ with no flux at the ends. Multiplying by $u$ and integrating by parts gives

$$
\frac{d}{dt}\int_0^L\frac{u^2}{2}\,dx=-\int_0^L\kappa\left(\frac{\partial u}{\partial x}\right)^2dx .
$$

The right side is negative unless $u$ is uniform, and a uniform $u$ with zero integral is zero. Expanding $u$ in cosines, whose longest allowed mode is $\cos(\pi x/L)$, shows that $\int u^2dx$ decays at least as fast as $e^{-2\kappa_{\min}\pi^2t/L^2}$, where $\kappa_{\min}$ is the smallest value of $\kappa$.

Positivity matters. If a segment had $D=0$, its flux would vanish for any stress gradient, and it would cut the line into separate parts. A very small $D$ gives the common profile eventually; zero $D$ never does.

## What is delayed

"Delay" cannot mean that stress rises later at every point, as the example below shows. The quantity to follow is the amount of material that has passed a point:

$$
N(x,t)=B\Omega\int_0^t J(x,t')\,dt' .
$$

Dividing $N$ by $B$ gives the transported volume per unit cross-section, a length. Integrating the stress equation over time gives $\sigma=\partial N/\partial x$. With primes for position derivatives,

$$
\frac{\partial N}{\partial t}=\kappa(N''+G),\qquad N(0,t)=N(L,t)=0 .
$$

First, transport never reverses. The rate $q=\partial N/\partial t$ obeys $\partial q/\partial t=\kappa q''$, starts at $\kappa G>0$ inside the line, and is zero at the ends. At an interior minimum $q''\ge0$, so the minimum cannot fall further. This is the maximum principle, and it gives $q\ge0$. A sharp boundary between segments can be treated as the limit of a steep but smooth change in $\kappa$.

Now compare two lines with the same $G$, $B$, $T$ and $L$, but with $\kappa_1(x)\le\kappa_2(x)$. Their difference $d=N_2-N_1$ obeys

$$
\begin{aligned}
\frac{\partial d}{\partial t}
&=\kappa_2(N_2''+G)-\kappa_1(N_1''+G)\\
&=\kappa_1d''+(\kappa_2-\kappa_1)(N_2''+G).
\end{aligned}
$$

The second line follows by adding and subtracting $\kappa_1(N_2''+G)$. Its last term is non-negative because $N_2''+G=q_2/\kappa_2\ge0$. Since $d$ starts at zero and stays zero at both ends, the same principle gives $d\ge0$. Slowing any part of the line therefore never increases the amount transported past any point by any time.

The end stresses follow. As $d$ is zero at $x=0$ and non-negative inside, $d'(0)\ge0$, so the slower line has no more cathode tension. At the anode $d'(L)\le0$, so it has no more compression there.

## How long is the delay?

The final transported amount satisfies $N_f''=-G$ and vanishes at the ends, so $N_f=Gx(L-x)/2$. Define the accumulated deficit $M(x)=\int_0^\infty(N_f-N)\,dt$. Dividing the equation for $N$ by $\kappa$ gives

$$
\frac1\kappa\frac{\partial N}{\partial t}=N''+G=(N-N_f)'' .
$$

Integrated over all time, the left side becomes $N_f/\kappa$ and the right side $-M''$. Hence $M''=-N_f/\kappa$, with $M(0)=M(L)=0$. Multiply by $L-x$ and integrate by parts:

$$
\int_0^L(L-x)M''dx=-LM'(0)+\int_0^LM'dx=-LM'(0).
$$

Therefore $M'(0)=L^{-1}\int_0^L(L-x)N_f/\kappa\,dx$. Because $\sigma=N'$, this is also the time integral of the missing cathode stress. Dividing by the final cathode stress $GL/2$ gives

$$
\tau=\int_0^\infty\left[1-\frac{\sigma(0,t)}{GL/2}\right]dt
=\frac1{L^2}\int_0^L\frac{x(L-x)^2}{\kappa(x)}\,dx .
$$

Cathode stress rises monotonically, since $q(0)=0$ and $q\ge0$ imply $\partial\sigma(0,t)/\partial t=q'(0)\ge0$. So $\tau$ is the mean time at which its increments arrive.

The factor $1/\kappa$ acts as a resistance, and successive segments add. The derivative of the weight $x(L-x)^2$ is $(L-x)(L-3x)$, so its maximum lies at $x=L/3$: slow material there delays the cathode most. For uniform $\kappa$, the integral of the weight is $L^4/12$ and $\tau=L^2/(12\kappa)$.

## A copper line between TaN barriers

Consider a 20 µm copper line at 573 K, closed at both ends by TaN barriers that are taken to block copper completely. The inputs are rough, illustrative values: $j=0.5$ MA/cm², $\rho=4.0$ µΩ cm, $Z=1$, $\Omega=0.0118$ nm³, $B=10$ GPa and a cluster diffusivity of $1.0\times10^{-11}$ cm²/s. Bamboo segments at 4–8 µm and 13–15 µm are chosen to be 20 times slower.

In SI units,

$$
G=\frac{(1.602\times10^{-19})(4.0\times10^{-8})(5\times10^9)}{1.18\times10^{-29}}
=2.72\times10^{12}\ \mathrm{Pa/m},
$$

or 2.72 MPa/µm. The final end stresses are $\pm GL/2=\pm27.2$ MPa, with or without bamboo segments.

The cluster value of $\kappa$ is 53.7 µm²/h. An all-cluster line has

$$
\tau=\frac{20^2}{12\times53.7}=0.62\ \mathrm{h}.
$$

For the first bamboo segment, the integral of the weight is

$$
\left[200x^2-\frac{40}{3}x^3+\frac{x^4}{4}\right]_4^8=4587\ \text{µm}^4,
$$

with $x$ in µm. Its contribution is $20\times4587/(400\times53.7)=4.27$ h. The second contributes 0.94 h, and the three clusters together 0.36 h. The total is 5.57 h, nine times the all-cluster value. Direct time integration of the simulated cathode stress agrees with the formula for both lines to within 0.1%.

| Time (h) | All-cluster cathode stress (MPa) | Bamboo-line cathode stress (MPa) |
|---:|---:|---:|
| 0.02 | 3.18 | 3.16 |
| 0.20 | 10.0 | 6.4 |
| 1.00 | 21.3 | 8.6 |
| 5.00 | 27.1 | 16.4 |
| 20.0 | 27.2 | 26.0 |
| 60.0 | 27.2 | 27.2 |

The first row is nearly the same for both because the cathode has so far responded mainly to its own cluster. Near a closed wall, $w=\partial\sigma/\partial x+G$ starts at $G$ and is held at zero at the wall, so $w=G\,\mathrm{erf}[x/(2\sqrt{\kappa t})]$. With no stress yet far from the wall,

$$
\sigma(0,t)=\int_0^\infty(G-w)\,dx=2G\sqrt{\frac{\kappa t}{\pi}},
$$

which is 3.18 MPa at 0.02 h. Later the bamboo segment restricts the supply of space for atoms leaving the cathode. If it were nearly impermeable, the first cluster would balance on its own at about $G(4\ \text{µm})/2=5.4$ MPa. A simulation with bamboo diffusivity reduced by a factor of one million gives 5.4 MPa at 2 h. With the actual factor of 20, atoms leak through and the stress continues to rise. It reaches 90% of its final value after 14.4 h, against 1.6 h in the all-cluster line.

Position matters as well as length. With a single 4 µm slow segment and all else fixed, the mean cathode time is multiplied by 4.4 for a segment at 0–4 µm, 7.5 at 4–8 µm and 1.5 at 16–20 µm.

## Stress inside the line can arrive early

At 15 µm, a bamboo segment meets the anode-side cluster. Initially the cluster carries atoms away 20 times faster than the bamboo segment delivers them. The junction loses atoms and goes into tension, peaking at about 5.0 MPa after about 0.17 h. (The output lists 4.88 MPa because it averages the two grid cells beside the junction, where the stress is slightly below its peak.) Its final stress is $2.72(10-15)=-13.6$ MPa, which is compressive. In the all-cluster simulation this point does not go into tension. Bamboo segments thus create an early local stress of the wrong sign, even while they delay transport.

Such transients cannot exceed the final cathode tension. Since $q\ge0$, the slope satisfies $\sigma'\ge-G$, and for $y>x$ we have $\sigma(y)\ge\sigma(x)-G(y-x)$. Also $\int_x^L\sigma\,dy=N(L)-N(x)=-N(x)\le0$. Integrating the inequality from $x$ to $L$ gives

$$
0\ge(L-x)\sigma(x)-\frac{G(L-x)^2}{2},
\qquad\text{so}\qquad
\sigma(x,t)\le\frac{G(L-x)}2\le\frac{GL}{2}.
$$

At 15 µm the bound is 6.8 MPa. For zero initial stress and a uniform void threshold above $GL/2$, the transient does not invalidate the void-free assumption.

## When the final profile does change

If the driving force varies, zero flux requires $\sigma_f'=-G(x)$. Integrating this and imposing $\int\sigma_f dx=0$ gives $\sigma_f(0)=L^{-1}\int(L-x)G(x)\,dx$. A 30% weaker force in the bamboo segments lowers the final cathode stress from 27.2 to 24.4 MPa. This change comes from the force, not from the slowness.

If the modulus varies, the slope remains $-G$, but atom conservation becomes $\int(\sigma_f/B)dx=0$ and the profile shifts. Bamboo segments that are 20% stiffer raise the cathode value slightly, to 27.3 MPa. A diffusivity that increases with tension as $e^{\Omega\sigma/kT}$ still multiplies the whole net force, so it leaves the final profile alone; here it shortens the 90% time by about 0.65%.

## How this compares with real copper lines

The temperature is that of an accelerated test, and the factor of 20 is an illustrative choice. The modulus of 10 GPa is low. For a long copper cylinder held along its length, with added atoms straining it equally in all directions, isotropic elasticity with a Young's modulus of 128 GPa and a Poisson ratio of 0.34 gives about 14 GPa without sideways support and 35 GPa in thick SiO₂ (72 GPa, 0.17), so 10 GPa lies below even the unsupported value of that model. A larger $B$ leaves the final end stresses unchanged, shortens the calculated times as $1/B$, and raises the thermal stress estimated below in proportion. In real copper lines the interface with the capping layer can carry atoms through bamboo grains too, which reduces the contrast; with no contrast and the cluster diffusivity unchanged, the mean time returns to 0.62 h. If heat flows only straight down through 500 nm of a low-k dielectric with thermal conductivity 0.3 W/(m K), a line 200 nm high warms by 0.3 K, which changes $D$ by about 1% (through SiO₂, at about 1.4 W/(m K), the values are 0.07 K and 0.2%); sideways heat flow makes both values smaller for an isolated line. The largest relative change in atomic concentration, $GL/(2B)$, is 0.27%. A more serious omission than these two is thermal stress. If the line is stress-free at 573 K and cools to 378 K without relaxation, a rough expansion mismatch of $14\times10^{-6}$ K⁻¹ gives $3(14\times10^{-6})(195)(10\ \mathrm{GPa})=82$ MPa of tension. This alone exceeds a rough void threshold of 40 MPa. The model's mean time at 378 K, about 5 years for an activation energy of 0.9 eV with the other inputs and the diffusivity contrast held fixed, therefore applies only if voids are somehow avoided.

Suppose instead that a void opens at the cathode and remains there. Neglecting its surface energy, the stress at its face is zero. Zero final flux still requires slope $-G$, so the profile becomes $-Gx$ and the anode compression doubles to 54 MPa. The void has changed the condition that fixes the constant; the bamboo segments still affect only the time needed to get there. The numerical output below gives the remaining values.

## Numbers as computed

```
line length: 20 um; temperature: 573 K
current density: 0.5 MA/cm2
resistivity: 4.0 uohm cm
effective charge magnitude: 1.0 e
atomic volume: 0.0118 nm3
effective modulus: 10 GPa
cluster diffusivity: 1.0e-11 cm2/s
bamboo segments: [(4.0, 8.0), (13.0, 15.0)] um; slower by 20
stress gradient G: 2.7156 MPa/um
cluster kappa: 53.697 um2/h
final end stresses: +27.156 and -27.156 MPa
rough void threshold: 40 MPa
largest final-profile error: 2.2e-09 MPa
final shift of material at midline: 13.58 nm
cathode stress (MPa): time, all-cluster line, bamboo line
   0.02 h    3.176    3.164
   0.20 h   10.042    6.355
   1.00 h   21.304    8.581
   5.00 h   27.126   16.368
  20.00 h   27.156   25.970
  60.00 h   27.156   27.152
early square-root law at 0.02 h: 3.175 MPa
mean time, all-cluster line: 0.6208 h
mean time, bamboo line: 5.5710 h
ratio of mean times: 8.974
contributions to bamboo-line mean time:
  0-4 um: 0.1122 h
  4-8 um: 4.2709 h
  8-13 um: 0.2165 h
  13-15 um: 0.9398 h
  15-20 um: 0.0315 h
90% time: all-cluster 1.579 h, bamboo 14.406 h
one slow segment 0-4 um: mean time x 4.435
one slow segment 4-8 um: mean time x 7.536
one slow segment 16-20 um: mean time x 1.517
junction 15 um peak: 4.882 MPa at 0.173 h
junction final: -13.578 MPa; transient bound: 6.789 MPa
cathode stress at 2 h, near-impermeable bamboo: 5.437 MPa
cathode final, bamboo pull 30% weaker: 24.386 MPa
cathode final, bamboo modulus 20% higher: 27.346 MPa
Omega*stress/kT at cathode: 0.0405
90% time change, stress-dependent D: -0.65 %
largest elastic strain: 0.272 %
Joule heating: 0.333 K; D change: 1.06 %
use temperature: 378 K; activation: 0.9 eV
time factor at use temperature: 7997
bamboo mean time at use: 5.08 years
thermal stress after cooling to use: 81.9 MPa
```
